Dear colleague,

A shear test can weigh an electron and measure how strongly it feels strain. Below are readings for n-type PbTe, made up for this exercise and rounded as data are. From them I infer two unknowns: the shear deformation potential Ξ of the L valleys, and the density-of-states mass m of one valley.

THE DATA

The softening s = −δC₄₄/C₄₄ compares a doped crystal with an undoped one at the same temperature. Here n is the total electron density.

Sample A: T_A = 300 K, n_A = 2 × 10¹⁷ cm⁻³, s_A = 0.066%
Sample B: T_B = 4 K, n_B = 10¹⁹ cm⁻³, s_B = 2.89%

The relative standard errors are 3% for n_A, 3% for n_B, 3% for s_A and 1% for s_B. For the undoped stiffness I take C₄₄ = 13.22 GPa at both temperatures (compiled value, Oses 2018, temperature not stated), with an assumed standard error of 2%. All errors are treated as independent.

THE MODEL

Four equivalent parabolic valleys lie along the ⟨111⟩ axes. I attribute the whole softening to their electrons, at fixed n and T, with the strain slow enough for the valleys to share one chemical potential μ.

A traceless strain ε shifts a valley with unit axis u by Ξ u·ε·u. Take the engineering shear γ, so that ε_xy = ε_yx = γ/2. Two valleys rise by Δ = Ξγ/3 and two fall by Δ. Let ω(μ) be the grand potential density of one unstrained valley, and D = dn/dμ the response of all four, so ω″ = −D/4. Then

Ω = 2ω(μ − Δ) + 2ω(μ + Δ) = 4ω(μ) − DΔ²/2 + O(Δ⁴).

Reversing γ exchanges the two pairs, so μ changes first at order γ². The free energy density Ω + μn is stationary in μ at fixed n, so that change enters at order γ⁴. Comparing −DΔ²/2 with ½ δC₄₄ γ² gives

δC₄₄ = −Ξ²D/9.

The strain diag(η, −η, 0) has u·ε·u = 0 in all four valleys. Hence (C₁₁ − C₁₂)/2 does not soften in this model and carries no information on Ξ.

THE INVERSION

Treat sample A as nondegenerate: D = n_A/(kT_A), where k is Boltzmann's constant. The mass drops out, and

|Ξ| = 3 √(kT_A C₄₄ s_A / n_A) = 7.96 eV.

The sign stays undetermined, because Ξ enters squared.

Treat sample B as degenerate. Four valleys with two spins give n_B = 4k_F³/(3π²), where k_F is the Fermi wavenumber of the equivalent spherical valley, and D = 3n_B/(2E_F) = 4mk_F/(π²ħ²). Here k_F = 0.420 nm⁻¹. Dividing the two softenings removes both Ξ and C₄₄:

m = π²ħ² n_A s_B / (4 k_F kT_A s_A) = 0.152 mₑ.

For ellipsoidal valleys, m is the geometric mean of the three principal masses.

ARE THE TWO LIMITS CONSISTENT?

For A, the first quantum correction multiplies D by 1 − n_A/(2^(3/2) N), with N = 8[mkT_A/(2πħ²)]^(3/2). With the inferred mass, this lowers D by 1.2%. To first order, correcting for it would raise |Ξ| by half that percentage and lower m by the full percentage. Both shifts are smaller than the standard errors found below.

For B, E_F = 44.3 meV. The leading Sommerfeld correction at fixed n lowers D by the fraction (π²/12)(kT_B/E_F)² = 5.0 × 10⁻⁵, which is below the error of s_B.

HOW THE ERRORS CARRY THROUGH

Write r for a relative standard error. Taking logarithms and differentiating, with k_F ∝ n_B^(1/3), gives to first order

r(Ξ)² = ¼[r(C₄₄)² + r(s_A)² + r(n_A)²],
r(m)² = r(n_A)² + r(s_A)² + r(s_B)² + r(n_B)²/9.

The results are therefore

|Ξ| = 7.96 ± 0.19 eV,
m = (0.152 ± 0.007) mₑ.

These errors are not independent. Too large an s_A raises |Ξ| and lowers m; too large an n_A does the reverse. The relative covariance is −½[r(s_A)² + r(n_A)²], and the correlation coefficient is -0.86.

The product Ξ²m escapes this trade-off, since sample B fixes it without A. Its relative error, √[r(C₄₄)² + r(s_B)² + r(n_B)²/9] = 2.4%, is smaller than that of m alone.

If you can improve one sample, choose A: with these errors, its two readings contribute 90% of the variance of m.

With best wishes,
Martin